# The Chaikin-Beni thermopower and its sign change at n = 2/3

## The physical situation

Take a solid with one orbital per site, fewer than one electron per site on average, and negligible forces between electrons on different sites. Let the electrons hop so weakly between sites that the thermal energy \(kT\) far exceeds the hopping energy \(t\), while two electrons on one site repel with an energy \(U\) far above \(kT\). One end is heated and no current is drawn. Except very close to one electron per site, the voltage per kelvin then hardly depends on \(t\), \(U\) or \(T\). It is fixed by the number \(n\) of electrons per site, and it changes sign at \(n=2/3\), not at half filling of the available charge states.

**Conventions.** The electron charge is \(-e\), with \(e>0\). Let \(\bar\mu=\mu-e\phi\) be the electrochemical potential, where \(\phi\) is the electric potential, set to zero at the point considered. The effective field is \(\mathcal E=\nabla\bar\mu/e\), and the thermopower \(S\) is defined by \(\mathcal E=S\nabla T\) at zero current. I write \(\beta=1/kT\), \(y=\mu/kT\) and \(z=e^{y}\).

**Model.** With \(U\to\infty\) taken before high temperature, double occupancy is forbidden. The Hamiltonian is a sum over bonds,

\[
H=\sum_b h_b,\qquad h_b=-t\,(T_b+T_b^\dagger),\qquad T_b=P\sum_\sigma c^\dagger_{f\sigma}c_{i\sigma}P,
\]

where \(T_b\) moves an electron from site \(i\) to site \(f\) and \(P\) removes doubly occupied states.

## Theorem

Let \(0<n<1\) be fixed and let \(t\neq0\). Suppose that the ratio of the energy-current response to the particle-current response, \(L_{EE}/L_{JJ}\) defined below, stays bounded in units of \(t^2\) as \(kT/t\to\infty\). Then

\[
S\;\longrightarrow\;-\frac{k}{e}\ln\frac{2(1-n)}{n}.
\]

The limit is negative for \(n<2/3\), zero at \(n=2/3\) and positive for \(n>2/3\).

The proof separates \(S\) into the chemical potential and the energy carried per electron, shows that the second part vanishes, and finds the first by counting states.

## Lemma 1: thermopower from two currents

Let \(J\) and \(J_E\) be the particle and energy currents along the gradient. The forces conjugate to them in the entropy production are \(-\nabla(\bar\mu/T)\) and \(\nabla(1/T)\), so linear response reads

\[
J=T\left[-L_{JJ}\nabla\frac{\bar\mu}{T}+L_{JE}\nabla\frac1T\right].
\]

Setting \(J=0\) and carrying out the derivatives gives

\[
L_{JJ}\left(\frac{\nabla\bar\mu}{T}-\frac{\mu\nabla T}{T^2}\right)=-L_{JE}\frac{\nabla T}{T^2}.
\]

Multiply by \(T/L_{JJ}\), and use the Onsager relation \(L_{JE}=L_{EJ}\), valid without a magnetic field:

\[
\nabla\bar\mu=(\mu-r)\frac{\nabla T}{T},\qquad r=\frac{L_{EJ}}{L_{JJ}}.
\]

Division by \(e\nabla T\) yields

\[
S=\frac{\mu-r}{eT}=\frac ke\,(y-\beta r). \tag{1}
\]

Here \(r\) is the mean energy carried per transported electron. The formula needs \(L_{JJ}\neq0\), which is why \(t\) may be small but not zero.

## Lemma 2: the carried energy drops out

The currents are the rates of change of the first moments of charge and energy. Let \(X=\sum_i x_i n_i\) and let \(d\) be the displacement made by \(T_b\). Since \(T_b\) raises \(X\) by \(d\), we have \(XT_b=T_b(X+d)\), so \([T_b,X]=-dT_b\) and \([T_b^\dagger,X]=dT_b^\dagger\). Hence

\[
J=\frac i\hbar[H,X]=\frac{it}{\hbar}\sum_b d\,(T_b-T_b^\dagger).
\]

With \(X_b\) the centre of bond \(b\),

\[
J_E=\frac i\hbar\Big[H,\sum_bX_bh_b\Big]
=\frac{i}{2\hbar}\sum_{a,b}(X_b-X_a)[h_a,h_b].
\]

The last form is the average of the double sum and the same sum with \(a\) and \(b\) exchanged. Thus \(J\) is of order \(t\) and \(J_E\) of order \(t^2\).

Let \(|m\rangle\) be an eigenstate with energy \(E_m\) and grand-canonical probability \(p_m\). Up to a common factor, the Kubo coefficients are

\[
L_{AB}=\sum_{mn}\frac{p_m-p_n}{E_n-E_m}\,A_{mn}B_{nm}\,g(E_n-E_m),
\]

where \(g\geq0\) is an even window around zero frequency, and a pair of equal energies takes the limiting weight \(\beta p_m\). On an infinite lattice the window may shrink to zero width; on a finite one its width stands for dephasing.

The currents conserve electron number, so \(p_n=p_me^{-\beta(E_n-E_m)}\) for every pair that contributes. The weights are therefore non-negative, \(L_{AB}\) is a scalar product, and the Cauchy-Schwarz inequality gives

\[
|r|\leq\sqrt{L_{EE}/L_{JJ}} .
\]

For \(\beta\to0\) the thermal weight tends to \(\beta p_m\) in both coefficients, and the factor \(\beta\) cancels in the ratio. On a finite lattice with a Gaussian window the ratio has a finite limit, because all matrix elements are bounded and \(L_{JJ}/\beta\) stays positive. On an infinite lattice this is the assumption of the theorem. If the window width is a fixed multiple of \(t\), the bound is a number times \(t\), because \(J_E/J\) scales as \(t\). Therefore \(\beta r\to0\), at least as fast as \(t/kT\).

## Lemma 3: the chemical potential from counting

At fixed \(n\), \(y=\mu/kT\) tends to a constant as the temperature rises, while \(\beta H\) becomes negligible. A state with \(N\) electrons then has weight \(z^N\). Each site is empty (weight 1) or holds one electron of either spin (weight \(2z\)). For \(L\) sites

\[
\Xi=(1+2z)^L,\qquad n=\frac1L\,\frac{\partial\ln\Xi}{\partial y}=\frac{2z}{1+2z}.
\]

Solving, \(n+2zn=2z\), so \(n=2z(1-n)\) and

\[
z=\frac{n}{2(1-n)}. \tag{2}
\]

## Proof of the theorem

By Lemma 2, equation (1) tends to \(S=(k/e)\ln z\). Inserting (2) gives

\[
S=\frac ke\ln\frac{n}{2(1-n)}=-\frac ke\ln\frac{2(1-n)}{n}.
\]

It vanishes when \(2(1-n)=n\), that is, \(n=2/3\). Its slope is

\[
\frac{dS}{dn}=\frac ke\left(\frac1n+\frac1{1-n}\right)=\frac{k}{e}\frac{1}{n(1-n)}>0,
\]

so there is one zero and the signs are as stated. ∎

Kubo sums on a six-site ring at \(kT=2000\,t\) put the zero at \(n=0.66667\) and the slope there at \(4.5000\,k/e\), against \(1/[(2/3)(1/3)]=4.5\) from the formula.

## Remark 1: entropy and the meaning of 2/3

The number of ways to place \(N\) electrons is \(W=2^N L!/[N!(L-N)!]\). Stirling's formula gives, for large \(N\) and \(L-N\),

\[
\frac{d\ln W}{dN}=\ln2-\ln N+\ln(L-N)=\ln\frac{2(1-n)}n .
\]

Thus \(-eS\) is the entropy gained per added electron. The factor 2 is its spin; \((1-n)/n\) comes from placing the charge. At \(n=2/3\) we have \(z=1\): empty, up and down each have probability \(1/3\), and \(W\) is at its maximum.

Without spin the factor 2 is absent and the zero lies at \(n=1/2\). Spin moves it up: between \(1/2\) and \(2/3\), adding an electron reduces the freedom of charge placement, but the gain of spin entropy outweighs the loss.

For \(n\to0\), \(S\approx-(k/e)\ln(2/n)\), the result for dilute electrons with spin. For a small hole density \(\delta=1-n\), \(S\approx(k/e)[\ln(1/\delta)-\ln2]\). A hole carries positive charge, but making it removes one free spin, hence the term \(-\ln2\).

## Proposition 1: corrections from finite hopping

**Bipartite lattices.** Change the sign of the orbitals on one sublattice. Every hop changes sign, so \(H\to-H\) and \(J\to-J\), while \(J_E\), quadratic in the hops, is unchanged. At leading order the weights depend on \(N\) alone. Reversing \(H\) reverses the time argument of the current correlation, which an even window does not notice. The leading part of \(L_{EJ}\) therefore equals its own negative and vanishes. The next term in the expansion in \(\beta\) makes \(r\) of order \(t^2/kT\).

**The nearest-neighbour chain.** Here both second-order terms can be found. Let \(n_0=2z/(1+2z)\). The operator \(h_b^2\) equals \(t^2\) when one end of the bond is occupied and the other empty, and zero otherwise, so its leading average is \(2t^2n_0(1-n_0)\). Averages of \(H\) and of products of different bonds vanish, because no electron returns to its starting site. Expanding \(e^{-\beta H}\) to second order gives

\[
\frac{\ln\Xi}{L}=\ln(1+2z)+\beta^2t^2n_0(1-n_0).
\]

Since \(dn_0/dy=n_0(1-n_0)\), differentiation yields

\[
n=n_0+\beta^2t^2(1-2n_0)\,n_0(1-n_0).
\]

A shift \(\delta y\) changes \(n_0\) by \(n(1-n)\delta y\). Keeping \(n\) fixed requires

\[
\delta y=-(1-2n)\beta^2t^2.
\]

For \(r\), note that electrons on the chain cannot pass each other. The sequence of spins is carried along, and the charges move as free spinless fermions with \(\varepsilon_q=-2t\cos q\) and \(v_q=(2t/\hbar)\sin q\), in units of the lattice spacing. The currents \(J=\sum v_qn_q\) and \(J_E=\sum v_q\varepsilon_qn_q\) are then conserved, and \(r=\langle J_EJ\rangle/\langle J^2\rangle\) whatever the window. At leading order the \(n_q\) are independent with mean \(n\), variance \(n(1-n)\) and third cumulant \(n(1-n)(1-2n)\). The sums of \(v_q\), \(\varepsilon_q\), \(v_q\varepsilon_q\) and \(v_q^2\varepsilon_q\) over \(q\) vanish, so the first non-zero term of the numerator comes from \(-\beta H\):

\[
r=-\beta(1-2n)\frac{\sum_q v_q^2\varepsilon_q^2}{\sum_q v_q^2}
=-\beta(1-2n)\frac{2t^4}{2t^2}=-(1-2n)\frac{t^2}{kT}.
\]

The averages used are \(16\langle\sin^2q\cos^2q\rangle=2\) and \(4\langle\sin^2q\rangle=2\). In (1) the second-order change is \(\delta y-\beta r=0\). At \(n=0.3\) and \(kT=20\,t\), diagonalization gives \(\delta y=-9.999\times10^{-4}\) and \(r=-0.02001\,t\), against \(-1.000\times10^{-3}\) and \(-0.02000\,t\) from these formulas. The remaining shift of \(S\) is \(5\times10^{-7}\,k/e\) on this six-site ring; on the infinite chain it is \(2\times10^{-7}\,k/e\) and falls as \((t/kT)^4\).

**A frustrated lattice.** With closed loops of three hops the sublattice argument fails. On a seven-site ring with equal first- and second-neighbour hopping, at \(n=0.3\) and with a window of width \(2t\), \(r\) is \(-0.504\,t\) at both \(kT=100\,t\) and \(200\,t\). The shift of \(S\) halves from \(0.0050\) to \(0.0025\,k/e\), as a correction of order \(t/kT\) should.

## Proposition 2: finite U

Let the hopping be much smaller than both \(U\) and \(kT\), and put \(w=e^{-\beta U}\). A doubly occupied site has weight \(z^2w\), so

\[
n=\frac{2z+2z^2w}{1+2z+z^2w}.
\]

Two kinds of hop conserve energy. An electron can move from a singly occupied site to an empty one, carrying no interaction energy, or from a doubly occupied site to a singly occupied one, carrying \(U\). With \(P_0,P_1,P_2\) the probabilities of zero, one and two electrons, they contribute in the ratio \(P_0P_1:P_2P_1\), if both kinds have the same mobility. Then \(r=UP_2/(P_0+P_2)\), with \(P_2/P_0=z^2w\), and

\[
S=\frac ke\left[\ln z-\frac{U}{kT}\,\frac{z^2w}{1+z^2w}\right]. \tag{3}
\]

At \(U=4kT\) and \(n=0.8\), (3) gives \(0.3695\,k/e\). Diagonalization of a four-site ring, with a window wider than the subbands but narrower than \(U\), gives \(0.3701\,k/e\). Such a wide window tests the assumption of equal mobility only at short times. With windows of \(2t\) and \(0.5t\), a six-site ring at \(kT=100\,t\) gives \(0.416\) and \(0.513\,k/e\), so (3) is not quantitative for a chain with weak dephasing. The second value still grows with ring size, from \(0.453\) on four sites to \(0.535\) on seven. The infinite-\(U\) value, \(0.6931\,k/e\), lies well above all of these, so at this filling \(U=4kT\) is not large enough.

The zero is less sensitive: (3) puts it at \(n=0.6668\) for \(kT/U=0.1\) and at \(0.678\) for \(kT/U=0.2\). Near \(n=1\) the theorem needs more than \(kT\ll U\). There \(z\approx1/(2\delta)\), and the correction is small if

\[
\frac{U}{kT}\,\frac{e^{-U/kT}}{4\delta^2}\ll1 .
\]

At \(n=1\) itself, \(z^2w=1\) and \(\ln z=U/2kT\), so (3) gives \(S=0\) in place of the divergence.

In the opposite limit \(t\ll U\ll kT\), \(w\to1\) and the carried energy is negligible compared with \(kT\). Then \(n=2z(1+z)/(1+z)^2=2z/(1+z)\), hence \(z=n/(2-n)\) and

\[
S=-\frac ke\ln\frac{2-n}{n},
\]

whose zero is at \(n=1\). The value \(2/3\) therefore belongs to the window \(t\ll kT\ll U\).

## Example: the regime of mixed-valence vanadium oxides

A V⁵⁺ ion has an empty d shell and a V⁴⁺ ion has one d electron. If crystal fields leave one low orbital, these are the empty and singly occupied sites of the model, and \(n\) is the V⁴⁺ fraction. Take the rough values \(T=600\) K, \(t=10\) meV and \(U=3\) eV. Then \(kT=51.7\) meV, \(kT/t=5.17\) and \(U/kT=58\).

For \(n=0.3\), the argument is \(2(0.7)/0.3=4.667\), with logarithm \(1.540\). Since \(k/e=86.17\) µV/K,

\[
S=-1.540\times86.17\ \text{µV/K}\approx-133\ \text{µV/K}.
\]

At \(n=0.5\) the result is \(-(k/e)\ln2\approx-60\) µV/K; at \(n=0.8\) it is about \(+60\) µV/K, because there \(z=2\) instead of \(1/2\). Near the zero the slope is 388 µV/K per unit of \(n\), so a change of \(0.01\) in \(n\) changes \(S\) by about 3.9 µV/K.

The ratio \(kT/t\approx5\) is only moderately large. On frustrated rings of seven, eight and nine sites \(S\) at \(n=0.3\) shifts by about \(+5.7\), \(+8.1\) and \(+9.3\) µV/K; on all three the zero moves to \(n\approx0.650\). The first-order estimate for seven sites is \(0.504\times86.17/5.17=8.4\) µV/K. For eight and nine sites it is nearly the same, 8.5 µV/K. The higher orders depend strongly on the ring size: they lower the shift on seven sites and raise it on nine, so it is known only to within a few µV/K. Its sign follows that of \(t\): with \(t=-10\) meV rings of seven, eight and nine sites give about \(-11\), \(-8\) and \(-7\) µV/K, and the zero moves to \(n\approx0.683\).

A neighbour repulsion of 30 meV on the chain shifts \(S\) at \(n=0.3\) by 7.4 or 1.6 µV/K, and the zero to 0.685 or 0.670, for windows of 20 or 50 meV. Alternating site energies of ±20 meV give about \(+1\) or \(-2\) µV/K, so even the sign depends on the dephasing assumed. These small-ring figures are estimates of size. Two further orbitals at 0.4 eV, if equally mobile, change \(S\) by \(-0.7\) µV/K through their entropy.

In a real vanadium oxide the electron can distort the lattice around it, and 10 meV is then to be read as a hopping amplitude reduced by that distortion. The bare electronic amplitude can be considerably larger, and with it \(kT\gg t\) would fail. The spin exchange between neighbouring electrons, of order \(4t^2/U\), is set by the bare amplitude and is not reduced in the same way. For a bare amplitude of 0.1 eV it is 13 meV and shifts \(S\) on the chain by less than 1 µV/K at \(n=0.3\), \(0.5\) and \(0.8\). For 0.2 eV it is 53 meV, comparable to \(kT\); \(S\) at \(n=0.3\) then shifts by about \(-18\) or \(-6\) µV/K and the zero moves to about 0.765 or 0.693, for windows of 20 or 50 meV. The free-spin factor 2, and with it the value \(2/3\), requires exchange well below \(kT\). Another assumption at risk is that sites are occupied independently. The repulsion of 30 meV presumes strong screening; one well above \(kT\) would correlate or order the charges, and the estimates above would not cover it. Random disorder, long-range Coulomb forces and heat carried by the lattice are also left out. A given compound may not stay in one phase up to \(n=2/3\), so the sign change is a prediction of the model, not a reported property of these oxides. The numerical output lists \(S\) at further fillings.

## Computed results

```
k/e = 86.173 uV/K
largest |S_Kubo - S_formula| at kT = 2000 t: 2.8e-04 k/e
zero of S from Kubo, chain, kT = 2000 t: n = 0.66667
slope dS/dn at n = 2/3, Kubo: 4.5000 k/e = 387.8 uV/K
chain, n = 0.3, kT = 20 t:
  shift of mu/kT: Kubo -9.999e-04, law -1.000e-03
  r: Kubo -0.02001 t, law -0.02000 t
  remaining shift of S: 4.7e-07 k/e
frustrated ring, n = 0.3: r = -0.5036 t at kT = 100 t, -0.5039 t at 200 t
  shift of S: 0.00496 k/e at 100 t, 0.00250 k/e at 200 t
U = 4 kT, n = 0.4: S Kubo -1.1146, formula -1.1146, U infinite -1.0986 k/e
U = 4 kT, n = 0.8: S Kubo 0.3701, formula 0.3695, U infinite 0.6931 k/e
kT/U = 0.05: zero of S at n = 0.6667
kT/U = 0.10: zero of S at n = 0.6668
kT/U = 0.20: zero of S at n = 0.6777
example: T = 600 K, kT = 51.70 meV, t = 10 meV, U = 3.0 eV
  kT/t = 5.17, U/kT = 58.0
  n = 0.1000: z = 0.0556, S = -2.8904 k/e = -249.1 uV/K
  n = 0.3000: z = 0.2143, S = -1.5404 k/e = -132.7 uV/K
  n = 0.5000: z = 0.5000, S = -0.6931 k/e = -59.7 uV/K
  n = 0.6667: z = 1.0000, S = 0.0000 k/e = 0.0 uV/K
  n = 0.8000: z = 2.0000, S = 0.6931 k/e = 59.7 uV/K
  n = 0.9000: z = 4.5000, S = 1.5041 k/e = 129.6 uV/K
neglected effects: V = 30 meV, site energies +-20 meV, second hopping = t
  plain chain, window 20 meV: shift of S at n = 0.3 0.01 uV/K, zero at n = 0.6667
  plain chain, window 50 meV: shift of S at n = 0.3 0.01 uV/K, zero at n = 0.6667
  frustrated hopping, window 20 meV: shift of S at n = 0.3 5.66 uV/K, zero at n = 0.6503
  frustrated hopping, window 50 meV: shift of S at n = 0.3 5.77 uV/K, zero at n = 0.6495
  neighbour repulsion, window 20 meV: shift of S at n = 0.3 7.36 uV/K, zero at n = 0.6849
  neighbour repulsion, window 50 meV: shift of S at n = 0.3 1.60 uV/K, zero at n = 0.6704
  alternating sites, window 20 meV: shift of S at n = 0.3 1.15 uV/K, zero at n = 0.6693
  alternating sites, window 50 meV: shift of S at n = 0.3 -2.14 uV/K, zero at n = 0.6622
S with repulsion at n = 0.5: -59.72 uV/K
two higher orbitals at 0.40 eV: extra entropy 7.62e-03 k, S shifts by -0.66 uV/K
double-occupancy factor exp(-U/kT) = 6.3e-26
exchange 4t^2/U = 0.133 meV
```
